# Cavity Damping and Frequency Shift of a One-Electron Cyclotron Oscillator: a program that tests the result

```python
"""
Result under test: an electron on a cyclotron orbit at the centre of a cavity,
near one doubly degenerate mode, gets from that mode the energy damping rate and
frequency shift
    damping = peak / (1 + d^2),     shift = (peak / 2) * d / (1 + d^2),
    d = 2 (w_c - w_M) / Gamma,      peak = 2 lambda^2 / Gamma,
    lambda^2 = e^2 u^2 / (eps0 m).
w_c: cyclotron frequency, w_M: mode frequency, Gamma = w_M / Q: mode energy
damping rate, u: mode function at the centre (integral of |u|^2 over volume = 1).
Time dependence exp(-i w t); all w are angular frequencies.
The bias that this shift gives to g/2, formed from cyclotron and anomaly
frequencies, is tested too. Other modes add their own shifts, also at w_c = w_M.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import jv, jvp, jn_zeros, jnp_zeros

mp.mp.dps = 40
pi, c, e = np.pi, const.c, const.e
m, eps0 = const.m_e, const.epsilon_0
half_g = abs(const.physical_constants["electron g factor"][0]) / 2
charge_factor = e**2 / (eps0 * m)          # lambda^2 = charge_factor * u^2


def coupled_modes(radius, length, k_max):
    """All modes below k_max with a transverse electric field at the centre."""
    n_max = int(k_max * radius / pi) + 2
    p = np.arange(1, int(k_max * length / pi) + 2, 2)
    modes = []
    for kind in ("TE", "TM"):
        x = jnp_zeros(1, n_max) if kind == "TE" else jn_zeros(1, n_max)
        for n, root in enumerate(x, start=1):
            kt = root / radius
            kz = p * pi / length
            k = np.hypot(kt, kz)
            base = pi * radius**2 * length
            if kind == "TE":
                u2 = root**2 / (base * (root**2 - 1) * jv(1, root)**2)
                u2 = u2 * np.ones_like(kz)
            else:
                u2 = kz**2 / (k**2 * base * jv(0, root)**2)
            for j in range(len(p)):
                if k[j] < k_max:
                    modes.append(dict(name=f"{kind}1{n}{p[j]}", kind=kind, kt=kt,
                                      kz=kz[j], k=k[j], u2=u2[j]))
    return sorted(modes, key=lambda mode: mode["k"])


def mode_field(mode, length, x, y, z):
    """Unnormalized electric field of one polarization, Cartesian components."""
    kt, kz = mode["kt"], mode["kz"]
    rho = np.maximum(np.hypot(x, y), 1e-12)
    phi = np.arctan2(y, x)
    d_rho = kt * jvp(1, kt * rho) * np.cos(phi)
    d_phi = -jv(1, kt * rho) / rho * np.sin(phi)
    gx = d_rho * np.cos(phi) - d_phi * np.sin(phi)
    gy = d_rho * np.sin(phi) + d_phi * np.cos(phi)
    s, co = np.sin(kz * (z + length / 2)), np.cos(kz * (z + length / 2))
    if mode["kind"] == "TE":
        return np.array([gy * s, -gx * s, 0 * gx * s])
    f = -kz / kt**2
    return np.array([f * gx * s, f * gy * s, jv(1, kt * rho) * np.cos(phi) * co])


# ---------- cavity and chosen mode ----------
radius, length, Q = 3e-3, 4e-3, 2000.0
modes = coupled_modes(radius, length, 4000.0)
index = [mode["name"] for mode in modes].index("TE121")
main, below, above = modes[index], modes[index - 1], modes[index + 1]

# ---------- the fields are cavity modes; their central strength by quadrature ----------
step = 1e-5


def jacobian(mode, r):
    columns = []
    for axis in range(3):
        d = np.zeros(3)
        d[axis] = step
        columns.append((mode_field(mode, length, *(r + d))
                        - mode_field(mode, length, *(r - d))) / (2 * step))
    return np.array(columns).T              # element [i, j] = dE_i / dx_j


gr, wr = np.polynomial.legendre.leggauss(40)
rho_q, w_rho = radius * (gr + 1) / 2, wr * radius / 2
z_q, w_z = gr * length / 2, wr * length / 2
phi_q = 2 * pi * np.arange(12) / 12
R, P, Z = np.meshgrid(rho_q, phi_q, z_q, indexing="ij")
W = (w_rho * rho_q)[:, None, None] * (2 * pi / 12) * w_z[None, None, :]
for mode in (main, below, above):
    r = np.array([0.31 * radius, 0.22 * radius, 0.13 * length])
    field = mode_field(mode, length, *r)
    size = np.linalg.norm(field)
    laplacian = np.zeros(3)
    for axis in range(3):
        d = np.zeros(3)
        d[axis] = step
        laplacian += (mode_field(mode, length, *(r + d)) - 2 * field
                      + mode_field(mode, length, *(r - d))) / step**2
    # finite-difference errors are of order (k * step)^2, below 1e-3
    assert np.linalg.norm(laplacian + mode["k"]**2 * field) < 2e-3 * mode["k"]**2 * size
    assert abs(np.trace(jacobian(mode, r))) < 2e-3 * mode["k"] * size
    angle = 0.7
    centre = mode_field(mode, length, 0.0, 0.0, 0.0)
    scale = np.linalg.norm(centre)
    wall = mode_field(mode, length, radius * np.cos(angle), radius * np.sin(angle), 0.1 * length)
    assert abs(-wall[0] * np.sin(angle) + wall[1] * np.cos(angle)) < 1e-9 * scale
    assert abs(wall[2]) < 1e-9 * max(scale, 1.0)
    end = mode_field(mode, length, r[0], r[1], length / 2)
    assert np.hypot(end[0], end[1]) < 1e-9 * scale
    # magnetic field (curl E) vanishes at the centre
    J = jacobian(mode, np.zeros(3))
    curl = np.array([J[2, 1] - J[1, 2], J[0, 2] - J[2, 0], J[1, 0] - J[0, 1]])
    assert np.linalg.norm(curl) < 1e-6 * mode["k"] * scale
    E = mode_field(mode, length, R * np.cos(P), R * np.sin(P), Z)
    u2_quadrature = scale**2 / np.sum(W * np.sum(E**2, axis=0))
    assert abs(u2_quadrature / mode["u2"] - 1) < 1e-8
    if mode is main:
        u2_main_quadrature = u2_quadrature

# ---------- one-mode parameters ----------
w_M = c * main["k"]
Gamma = w_M / Q
lam2 = charge_factor * main["u2"]
peak = 2 * lam2 / Gamma


def lorentzians(detuning):
    d = 2 * detuning / Gamma
    return peak / (1 + d**2), peak / 2 * d / (1 + d**2)


def electron_eigenfrequency(w_c):
    """Complex frequency from the six real equations of motion."""
    q, u = -mp.mpf(e), mp.sqrt(mp.mpf(main["u2"]))
    A = mp.zeros(6)                         # vx, vy, w_M*ax, w_M*ay, dax/dt, day/dt
    A[0, 1], A[1, 0] = w_c, -w_c
    for j in range(2):
        A[j, 4 + j] = -q * u / m            # force from E = -da/dt * u
        A[2 + j, 4 + j] = w_M
        A[4 + j, 2 + j] = -w_M
        A[4 + j, 4 + j] = -Gamma
        A[4 + j, j] = q * u / eps0          # current drives the mode
    values = mp.eig(A, left=False, right=False)
    return min((mp.mpc(0, 1) * s for s in values), key=lambda w: abs(w - w_c))


# ---------- equations of motion against dispersion relation and Lorentzians ----------
exact = {}
offsets = {"resonance": 0.0, "half width": Gamma / 2, "minus": -Gamma / 2,
           "0.9": 0.45 * Gamma, "1.1": 0.55 * Gamma, "500 MHz": 2 * pi * 500e6}
for label, detuning in offsets.items():
    w_c = mp.mpf(w_M) + mp.mpf(detuning)
    w = electron_eigenfrequency(w_c)
    pull = w - w_c
    relation = w * lam2 / (w**2 + mp.mpc(0, 1) * w * Gamma - mp.mpf(w_M)**2)
    assert abs(pull - relation) < 1e-11 * abs(pull)
    damping, shift = lorentzians(detuning)
    # neglected terms: relative detuning and (peak / Gamma)
    tolerance = abs(detuning) / w_M + 4 * peak / Gamma
    assert abs(pull - mp.mpc(shift, -damping / 2)) < tolerance * abs(pull)
    exact[label] = (float(-2 * pull.imag), float(pull.real))
    if detuning:
        ratio = exact[label][1] / exact[label][0]
        assert abs(ratio / (detuning / Gamma) - 1) < tolerance
    # apparent g/2 from the two measured frequencies, at high precision
    spin = mp.mpf(half_g) * w_c
    cyclotron = w_c + pull.real
    anomaly = spin - cyclotron
    bias = 1 + anomaly / cyclotron - mp.mpf(half_g)
    if detuning:
        estimate = -half_g * shift / float(w_c)
        assert abs(float(bias) / estimate - 1) < 2 * tolerance
    exact[label] += (float(bias),)
assert exact["half width"][1] > max(exact["0.9"][1], exact["1.1"][1])
assert abs(exact["half width"][1] / (peak / 4) - 1) < 1e-3
assert exact["minus"][1] < 0 < exact["half width"][1]

# ---------- resonance: real parts of the eigenfrequencies split above peak / Gamma = 1/4 ----------
# (the response can still show a single peak somewhat above this threshold)
G = 1e-3                                    # mode width in units of w_M
splitting = {}
for strength in (0.2, 0.3):
    l2 = strength * G**2 / 2
    roots = np.roots([1, 1j * G - 1, -1 - 1j * G - l2, 1])
    pair = roots[roots.real > 0]
    assert len(pair) == 2
    splitting[strength] = abs(pair[0].real - pair[1].real) / G
assert splitting[0.2] < 0.02
assert abs(splitting[0.3] / np.sqrt(0.05) - 1) < 0.02

# ---------- quantum levels: equal pulling of successive cyclotron steps ----------
ratio_q, d_q = 1e-3, 1.7                    # peak / Gamma and d, with Gamma = 1
g_q, x_q = np.sqrt(ratio_q) / 2, d_q / 2
one = np.array([[x_q, g_q], [g_q, -0.5j]])
s2 = np.sqrt(2) * g_q
two = np.array([[2 * x_q, s2, 0], [s2, x_q - 0.5j, s2], [0, s2, -1j]])
E1 = min(np.linalg.eigvals(one), key=lambda v: abs(v - x_q))
E2 = min(np.linalg.eigvals(two), key=lambda v: abs(v - 2 * x_q))
assert abs((E2 - E1) - E1) < 1e-11
expected = ratio_q / 2 * (d_q - 1j) / (1 + d_q**2)
assert abs((E1 - x_q) / expected - 1) < 4 * ratio_q

# ---------- large cavity: summed mode strengths give the frequency-integrated Larmor rate ----------
def free_rate(w):
    power_per_v2 = e**2 * w**2 / (6 * pi * eps0 * c**3)
    return power_per_v2 / (m / 2)


area = quad(lambda d: 1 / (1 + d**2), -np.inf, np.inf)[0] * peak * Gamma / 2
assert abs(area / (pi * lam2) - 1) < 1e-8
K = 2000.0
large = coupled_modes(0.15, 0.235, K)
k_all = np.array([mode["k"] for mode in large])
u2_all = np.array([mode["u2"] for mode in large])
mode_sum = pi * charge_factor * np.sum(u2_all)
larmor_sum = quad(free_rate, 0, c * K)[0]
free_ratio = mode_sum / larmor_sum
assert abs(free_ratio - 1) < 0.02           # discreteness of the mode spectrum
mass_terms = charge_factor * u2_all / (c * k_all)**2
mass_growth = np.sum(mass_terms) / np.sum(mass_terms[k_all < K / 2])
assert abs(mass_growth - 2) < 0.1           # linear growth with the cutoff

# ---------- neighbouring modes at the 500 MHz point ----------
w_op = w_M + offsets["500 MHz"]


def neighbour_pull(mode):
    w_n = c * mode["k"]
    l2 = charge_factor * mode["u2"]
    return w_op * l2 / (w_op**2 + 1j * w_op * w_n / Q - w_n**2)


pull_below, pull_above = neighbour_pull(below), neighbour_pull(above)
neighbour_shift = (pull_below + pull_above).real
assert abs(neighbour_shift) < 0.05 * exact["500 MHz"][1]

# ---------- worked example ----------
print(f"cavity radius: {radius*1e3:.1f} mm")
print(f"cavity length: {length*1e3:.1f} mm")
print(f"quality factor Q: {Q:.0f}")
print(f"mode: {main['name']}")
print(f"transverse root x': {main['kt']*radius:.5f}")
print(f"mode frequency, ideal walls: {w_M/(2*pi)/1e9:.4f} GHz")
print(f"mode angular frequency: {w_M:.5e} rad/s")
print(f"magnetic field at resonance, ideal walls: {m*w_M/e:.4f} T")
print(f"mode damping rate Gamma: {Gamma:.4e} 1/s")
print(f"mode linewidth Gamma/2pi: {Gamma/(2*pi)/1e6:.3f} MHz")
print(f"u^2 at centre, closed form: {main['u2']:.5e} 1/m^3")
print(f"u^2 at centre, quadrature: {u2_main_quadrature:.5e} 1/m^3")
print(f"lambda^2: {lam2:.4e} 1/s^2")
print(f"peak damping gamma_M: {peak:.2f} 1/s")
print(f"gamma_M/Gamma: {peak/Gamma:.3e}")
print(f"free-space damping at w_M: {free_rate(w_M):.3f} 1/s")
print(f"gamma_M/free-space damping: {peak/free_rate(w_M):.1f}")
print(f"largest shift gamma_M/4: {peak/4:.2f} rad/s")
print(f"g/2 used: {half_g:.9f}")
for label in ("resonance", "half width", "500 MHz"):
    detuning = offsets[label]
    damping, shift = lorentzians(detuning)
    print(f"-- point: {label}")
    print(f"detuning: {detuning/(2*pi)/1e6:.3f} MHz")
    print(f"delta: {2*detuning/Gamma:.4f}")
    print(f"damping, Lorentzian: {damping:.4f} 1/s")
    print(f"damping, equations of motion: {exact[label][0]:.4f} 1/s")
    print(f"shift, Lorentzian: {shift:.4f} rad/s = {shift/(2*pi):.4f} Hz")
    print(f"shift, equations of motion: {exact[label][1]:.4f} rad/s")
    print(f"bias of g/2 from this mode: {exact[label][2]*1e12:.3f} x 1e-12")
for side, mode, pull in (("below", below, pull_below), ("above", above, pull_above)):
    print(f"neighbour {side}: {mode['name']}, {c*mode['k']/(2*pi)/1e9:.3f} GHz")
    print(f"its shift at the 500 MHz point: {pull.real:.4f} rad/s")
print(f"eigenfrequency splitting/Gamma at gamma_M/Gamma=0.2: {splitting[0.2]:.4f}")
print(f"eigenfrequency splitting/Gamma at gamma_M/Gamma=0.3: {splitting[0.3]:.4f}")
print(f"large-cavity mode sum/Larmor: {free_ratio:.4f}")
print(f"mass-term growth, cutoff doubled: {mass_growth:.4f}")
print("every check passed")
```

Output:

```
cavity radius: 3.0 mm
cavity length: 4.0 mm
quality factor Q: 2000
mode: TE121
transverse root x': 5.33144
mode frequency, ideal walls: 92.7055 GHz
mode angular frequency: 5.82486e+11 rad/s
magnetic field at resonance, ideal walls: 3.3118 T
mode damping rate Gamma: 2.9124e+08 1/s
mode linewidth Gamma/2pi: 46.353 MHz
u^2 at centre, closed form: 7.64950e+07 1/m^3
u^2 at centre, quadrature: 7.64950e+07 1/m^3
lambda^2: 2.4345e+11 1/s^2
peak damping gamma_M: 1671.82 1/s
gamma_M/Gamma: 5.740e-06
free-space damping at w_M: 4.252 1/s
gamma_M/free-space damping: 393.2
largest shift gamma_M/4: 417.96 rad/s
g/2 used: 1.001159652
-- point: resonance
detuning: 0.000 MHz
delta: 0.0000
damping, Lorentzian: 1671.8250 1/s
damping, equations of motion: 1671.8346 1/s
shift, Lorentzian: 0.0000 rad/s = 0.0000 Hz
shift, equations of motion: 0.0000 rad/s
bias of g/2 from this mode: -0.000 x 1e-12
-- point: half width
detuning: 23.176 MHz
delta: 1.0000
damping, Lorentzian: 835.9125 1/s
damping, equations of motion: 836.0146 1/s
shift, Lorentzian: 417.9562 rad/s = 66.5198 Hz
shift, equations of motion: 417.9574 rad/s
bias of g/2 from this mode: -718.194 x 1e-12
-- point: 500 MHz
detuning: 500.000 MHz
delta: 21.5737
damping, Lorentzian: 3.5843 1/s
damping, equations of motion: 3.6036 1/s
shift, Lorentzian: 38.6638 rad/s = 6.1535 Hz
shift, equations of motion: 38.7673 rad/s
bias of g/2 from this mode: -66.275 x 1e-12
neighbour below: TM111, 71.541 GHz
its shift at the 500 MHz point: 0.1978 rad/s
neighbour above: TE113, 116.173 GHz
its shift at the 500 MHz point: -0.3637 rad/s
eigenfrequency splitting/Gamma at gamma_M/Gamma=0.2: 0.0001
eigenfrequency splitting/Gamma at gamma_M/Gamma=0.3: 0.2236
large-cavity mode sum/Larmor: 1.0000
mass-term growth, cutoff doubled: 2.0069
every check passed
```
